# Korhonen's equation for a blocked line: cosine series and slowest transient: test program

```python
"""
Result under test: a metal line of length L, blocked at both ends, obeys
    d(stress)/dt = d/dx [ kappa * (d(stress)/dx + G) ].
From zero stress its solution is
    G*(L/2 - x) - (4*G*L/pi^2) * sum over odd n of
        cos(n*pi*x/L) * exp(-n^2*t/tau) / n^2,
with tau = L^2/(pi^2*kappa), the e-folding time of the slowest transient.
Symbols: kappa = D*B*Omega/(k*T), G = F/Omega, D atomic diffusivity,
B effective modulus, Omega atomic volume, F electron-wind force on an atom.
Tension is positive; atoms are pushed towards +x, so x = 0 is the cathode end.
Working units: nm, s, eV; stress in eV/nm^3, converted to MPa for printing.
Input values are rough ones for copper damascene lines under accelerated test.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

PI = np.pi
BOLTZMANN = constants.k / constants.e            # eV/K
MPA = constants.e * 1e27 / 1e6                   # MPa per eV/nm^3

# Inputs
temperature = 573.0                              # K
length = 20000.0                                 # nm
current_density = 1.0                            # MA/cm^2
resistivity = 4.0                                # microohm cm
charge_number = 1.0                              # magnitude
atomic_volume = 0.0118                           # nm^3
modulus_gpa = 20.0                               # GPa
prefactor = 1e10                                 # nm^2/s
activation = 0.9                                 # eV

# Derived quantities
thermal = BOLTZMANN * temperature
modulus = modulus_gpa * 1000 / MPA
diffusivity = prefactor * np.exp(-activation / thermal)
current_si = current_density * 1e10              # A/m^2
resistivity_si = resistivity * 1e-8              # ohm m
force = charge_number * resistivity_si * current_si * 1e-9   # eV/nm
kappa = diffusivity * modulus * atomic_volume / thermal
drive = force / atomic_volume                    # G
tau = length**2 / (PI**2 * kappa)
span = drive * length                            # G*L

CELLS = 200
ODD = np.arange(1, 2000, 2)


def series_stress(x, t, line=length):
    """Cosine-series stress for a line that starts at zero stress."""
    x = np.atleast_1d(x)
    decay = np.exp(-ODD**2 * PI**2 * kappa * t / line**2) / ODD**2
    waves = np.cos(np.outer(x, ODD) * PI / line)
    return drive * (line / 2 - x) - 4 * drive * line / PI**2 * (waves @ decay)


def end_stress(t):
    return series_stress(0.0, t)[0]


def cell_centres(line):
    return (np.arange(CELLS) + 0.5) * line / CELLS


def simulate(line, times, start, stress_dependent=False):
    """Move atoms between cells by the flux law; store them elastically."""
    step = line / CELLS

    def excess_rate(_, excess):
        stress = -modulus * excess
        mobility = diffusivity / thermal
        if stress_dependent:
            face_stress = (stress[1:] + stress[:-1]) / 2
            mobility = mobility * np.exp(atomic_volume * face_stress / thermal)
        velocity = mobility * (force + atomic_volume * np.diff(stress) / step)
        velocity = np.concatenate(([0.0], velocity, [0.0]))
        return -np.diff(velocity) / step

    answer = solve_ivp(excess_rate, (0, times[-1]), -start / modulus,
                       method="LSODA", t_eval=times, rtol=1e-8, atol=1e-12,
                       lband=1, uband=1)
    assert answer.success
    return -modulus * answer.y.T


def slowest_eigenvalue(strength=0.0, voided=False):
    """Slowest nonzero decay rate in units of kappa/L^2.
    Diffusivity varies as exp(strength*(1/2-x/L)); voided=True holds
    the stress at x=0 constant, an idealised void."""
    faces = np.exp(strength * (0.5 - np.arange(1, CELLS) / CELLS))
    diagonal = np.zeros(CELLS)
    diagonal[:-1] += faces
    diagonal[1:] += faces
    if voided:
        diagonal[0] += 2.0
    values = eigh_tridiagonal(diagonal * CELLS**2, -faces * CELLS**2,
                              eigvals_only=True)
    return values[0] if voided else values[1]


# Cosine coefficients of the initial deviation, by quadrature
for n in range(1, 7):
    integral = quad(lambda y: -(0.5 - y) * np.cos(n * PI * y), 0, 1)[0]
    formula = -2 * (1 - (-1)**n) / (n * PI)**2
    assert abs(2 * integral - formula) < 1e-10

# The series starts from zero stress (tolerance covers the cut-off tail)
centres = cell_centres(length)
assert np.max(np.abs(series_stress(centres, 0.0))) < 1e-3 * span

# Whole profile against atom-moving simulation
test_times = np.array([0.05, 0.5, 1.0, 2.0, 3.0]) * tau
simulated = simulate(length, test_times, np.zeros(CELLS))
profile_error = max(np.max(np.abs(row - series_stress(centres, t)))
                    for row, t in zip(simulated, test_times)) / span
assert profile_error < 3e-4

# Late decay rate at two lengths
measured_times = []
for line in (length, 2 * length):
    expected = line**2 / (PI**2 * kappa)
    rows = simulate(line, np.array([2.0, 3.0]) * expected, np.zeros(CELLS))
    final = drive * (line / 2 - cell_centres(line)[0])
    gap = final - rows[:, 0]
    measured = expected / np.log(gap[0] / gap[1])
    assert abs(measured / expected - 1) < 1e-3
    measured_times.append(measured)

# An even deviation with an n = 2 part: its late decay is four times faster
steady = drive * (length / 2 - centres)
even_start = steady + span * (centres / length - 0.5)**2
rows = simulate(length, np.array([1.0, 1.5]) * tau, even_start)
gap = rows[:, 0] - even_start.mean() - steady[0]
even_time = 0.5 * tau / np.log(gap[0] / gap[1])
assert abs(even_time / (tau / 4) - 1) < 3e-3

# Norm bound for a lopsided start
lopsided = steady + span * (centres / length)**3
bound_times = np.array([0.2, 0.5, 1.0, 2.0]) * tau
target = steady + lopsided.mean()
start_norm = np.linalg.norm(lopsided - target)
for row, t in zip(simulate(length, bound_times, lopsided), bound_times):
    assert np.linalg.norm(row - target) <= start_norm * np.exp(-t / tau)

# Early square-root law against the full series
def early_stress(t):
    return 2 * drive * np.sqrt(kappa * t / PI)


for fraction in (0.05, 0.1):
    ratio = early_stress(fraction * tau) / end_stress(fraction * tau)
    assert abs(ratio - 1) < 1e-6

# Sealed and voided lines by matrix eigenvalues
sealed = slowest_eigenvalue()
void_ratio = sealed / slowest_eigenvalue(voided=True)
assert abs(sealed / PI**2 - 1) < 1e-3
assert abs(void_ratio - 4) < 4e-3

# Neglected stress dependence of diffusivity
strength = atomic_volume * span / thermal
shift = slowest_eigenvalue(strength) / sealed - 1
double_shift = slowest_eigenvalue(2 * strength) / sealed - 1
assert abs(double_shift / shift - 4) < 0.1       # no first-order shift
scan = np.linspace(0.05, 4.0, 80) * tau
plain = simulate(length, scan, np.zeros(CELLS))[:, 0]
coupled = simulate(length, scan, np.zeros(CELLS), True)[:, 0]
transient_change = np.max(np.abs(coupled - plain))

# Other neglected effects
line_height, oxide_depth, oxide_conductivity = 200.0, 500.0, 1.0
heating = (current_si**2 * resistivity_si * line_height * 1e-9
           * oxide_depth * 1e-9 / oxide_conductivity)


def kappa_at(kelvin):
    energy = BOLTZMANN * kelvin
    return (prefactor * np.exp(-activation / energy)
            * modulus * atomic_volume / energy)


heating_change = kappa_at(temperature + heating) / kappa - 1
vacancy_energy = 1.3                            # eV, rough
vacancy_ratio = (np.exp(-vacancy_energy / thermal)
                 * modulus * atomic_volume / thermal)
threshold_mpa = 40.0
void_time = brentq(lambda t: end_stress(t) * MPA - threshold_mpa,
                   0.01 * tau, 10 * tau)
near_time = brentq(lambda t: end_stress(t) - 0.99 * span / 2,
                   0.1 * tau, 10 * tau)
service_temperature = 378.0
service_tau = length**2 / (PI**2 * kappa_at(service_temperature))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Line length L", length, "nm", 5)
show("Current density j", current_density, "MA/cm2")
show("Resistivity", resistivity, "microohm cm")
show("Effective charge number, magnitude", charge_number)
show("Atomic volume", atomic_volume, "nm3")
show("Effective modulus B", modulus_gpa, "GPa")
show("Diffusivity prefactor", prefactor, "nm2/s")
show("Activation energy", activation, "eV")
show("Thermal energy kT", thermal, "eV")
show("Diffusivity D", diffusivity, "nm2/s")
show("Wind force F", force, "eV/nm")
show("B*Omega/kT", modulus * atomic_volume / thermal)
show("Stress diffusivity kappa", kappa, "nm2/s")
show("Stress gradient G", drive * MPA, "MPa/nm")
show("Slowest time tau", tau, "s")
show("Slowest time tau, converted", tau / 3600, "h")
show("L^2/kappa", length**2 / kappa, "s")
show("Steady cathode-end stress GL/2", span / 2 * MPA, "MPa")
for n in (1, 3, 5):
    show(f"Mode {n} amplitude", 4 * span * MPA / (n * PI)**2, "MPa")
    show(f"Mode {n} decay time", tau / n**2, "s")
for fraction in (0.1, 0.5, 1.0, 2.0, 3.0):
    t = fraction * tau
    one_mode = span / 2 - 4 * span / PI**2 * np.exp(-fraction)
    print(f"End stress at {fraction} tau (MPa): "
          f"series {end_stress(t) * MPA:.3f}, "
          f"one mode {one_mode * MPA:.3f}, "
          f"root law {early_stress(t) * MPA:.3f}")
show("Time to 99% of steady end stress", near_time, "s")
show("Same time over tau", near_time / tau)
show("Largest profile error over GL", profile_error, digits=2)
show("Simulated decay time, length L", measured_times[0], "s", 5)
show("Simulated decay time, length 2L", measured_times[1], "s", 5)
show("Simulated even-start time over tau", even_time / tau)
show("Voided over sealed slowest time, fixed end stress", void_ratio)
show("Omega*G*L/kT", strength)
show("Late rate change, stress-dependent D", 100 * shift, "%", 2)
show("Largest end-stress change, same cause",
     transient_change * MPA, "MPa", 2)
show("Joule heating, no lateral spreading", heating, "K", 2)
show("Kappa change from heating", 100 * heating_change, "%", 2)
show("Elastic strain at end", span / 2 / modulus, digits=2)
show("Vacancy over elastic storage", vacancy_ratio, digits=2)
show("Assumed low void threshold", threshold_mpa, "MPa")
show("Time to reach that threshold", void_time, "s")
show("D factor for 0.1 eV error", np.exp(0.1 / thermal), digits=3)
show("Service temperature", service_temperature, "K")
show("Tau at service temperature",
     service_tau / constants.year, "years", 3)
print("checks complete")
```

It prints:

```
Temperature: 573 K
Line length L: 20000 nm
Current density j: 1 MA/cm2
Resistivity: 4 microohm cm
Effective charge number, magnitude: 1
Atomic volume: 0.0118 nm3
Effective modulus B: 20 GPa
Diffusivity prefactor: 1e+10 nm2/s
Activation energy: 0.9 eV
Thermal energy kT: 0.04938 eV
Diffusivity D: 121.4 nm2/s
Wind force F: 4e-07 eV/nm
B*Omega/kT: 29.83
Stress diffusivity kappa: 3621 nm2/s
Stress gradient G: 0.005431 MPa/nm
Slowest time tau: 1.119e+04 s
Slowest time tau, converted: 3.109 h
L^2/kappa: 1.105e+05 s
Steady cathode-end stress GL/2: 54.31 MPa
Mode 1 amplitude: 44.02 MPa
Mode 1 decay time: 1.119e+04 s
Mode 3 amplitude: 4.891 MPa
Mode 3 decay time: 1244 s
Mode 5 amplitude: 1.761 MPa
Mode 5 decay time: 447.7 s
End stress at 0.1 tau (MPa): series 12.337, one mode 14.478, root law 12.337
End stress at 0.5 tau (MPa): series 27.555, one mode 27.610, root law 27.587
End stress at 1.0 tau (MPa): series 38.115, one mode 38.116, root law 39.014
End stress at 2.0 tau (MPa): series 48.353, one mode 48.353, root law 55.175
End stress at 3.0 tau (MPa): series 52.119, one mode 52.119, root law 67.575
Time to 99% of steady end stress: 4.92e+04 s
Same time over tau: 4.395
Largest profile error over GL: 6.1e-06
Simulated decay time, length L: 11194 s
Simulated decay time, length 2L: 44775 s
Simulated even-start time over tau: 0.25
Voided over sealed slowest time, fixed end stress: 4
Omega*G*L/kT: 0.162
Late rate change, stress-dependent D: -0.071 %
Largest end-stress change, same cause: 0.14 MPa
Joule heating, no lateral spreading: 0.4 K
Kappa change from heating: 1.2 %
Elastic strain at end: 0.0027
Vacancy over elastic storage: 1.1e-10
Assumed low void threshold: 40 MPa
Time to reach that threshold: 1.258e+04 s
D factor for 0.1 eV error: 7.58
Service temperature: 378 K
Tau at service temperature: 2.84 years
checks complete
```
